# Free-Surface Forces on Edge Dislocations: The Role of the Airy Correction: verification in Python

```python
"""Edge dislocation near a free surface: force from the Airy correction.

Result under test: an isotropic solid fills x > 0, its surface x = 0 is free,
and an edge dislocation lies along z at (d, 0). Besides the opposite image at
(-d, 0) an Airy correction is needed. It gives no force on the dislocation
when b is normal or parallel to the surface. For oblique b it gives no normal
force, but cancels a false lateral force of the image.
Symbols: b Burgers vector, mu shear modulus, nu Poisson ratio,
K = mu/(2 pi (1-nu)). Stress functions below are per unit K.
Forces are per unit length of line; negative x points to the surface.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

# ---------- stress functions and exact symbolic tests ----------
x, y, bx, by = sp.symbols("x y bx by", real=True)
d = sp.symbols("d", positive=True)
r1sq = (x - d)**2 + y**2
r2sq = (x + d)**2 + y**2
phi_own = (-bx*y + by*(x - d))*sp.log(r1sq)/2
phi_image = (bx*y - by*(x + d))*sp.log(r2sq)/2
phi_corr = 2*d*(-bx*x*y/r2sq
                + by*(sp.log(r2sq)/2 - x*(x + d)/r2sq))


def stresses(phi):
    """Return sigma_xx, sigma_yy, sigma_xy."""
    return [sp.diff(phi, y, 2), sp.diff(phi, x, 2), -sp.diff(phi, x, y)]


def laplacian(f):
    return sp.diff(f, x, 2) + sp.diff(f, y, 2)


for phi in (phi_own, phi_image, phi_corr):
    assert sp.simplify(laplacian(sp.simplify(laplacian(phi)))) == 0
total_symbolic = stresses(phi_own + phi_image + phi_corr)
assert sp.simplify(total_symbolic[0].subs(x, 0)) == 0
assert sp.simplify(total_symbolic[2].subs(x, 0)) == 0
at_core = [sp.simplify(s.subs({x: d, y: 0})) for s in stresses(phi_corr)]
assert sp.simplify(at_core[0] - by/d) == 0
assert at_core[1] == 0 and at_core[2] == 0

args = (x, y, d, bx, by)
own = sp.lambdify(args, stresses(phi_own), "numpy")
image = sp.lambdify(args, stresses(phi_image), "numpy")
corr = sp.lambdify(args, stresses(phi_corr), "numpy")


def peach_koehler(stress, b):
    sxx, syy, sxy = stress
    return np.array([sxy*b[0] + syy*b[1], -(sxx*b[0] + sxy*b[1])])


# ---------- correction rebuilt from Flamant point loads ----------
n_surface = 4000
angle = -np.pi/2 + np.pi*(np.arange(n_surface) + 0.5)/n_surface
surface_y = np.tan(angle)
weight = np.pi/n_surface/np.cos(angle)**2


def flamant_correction(px, py, b):
    """Stress from loads that remove the traction of the pair, d = 1."""
    s_own = own(0.0, surface_y, 1.0, *b)
    s_img = image(0.0, surface_y, 1.0, *b)
    load_x = s_own[0] + s_img[0]
    load_y = s_own[2] + s_img[2]
    rx, ry = px, py - surface_y
    common = -2/np.pi*weight*(load_x*rx + load_y*ry)/(rx**2 + ry**2)**2
    return np.array([np.sum(common*rx*rx), np.sum(common*ry*ry),
                     np.sum(common*rx*ry)])


flamant_error = 0.0
for b in ((1.0, 0.0), (0.0, 1.0), (0.6, -0.8)):
    for px, py in ((1.0, 0.0), (0.6, 0.3), (1.7, -0.8)):
        difference = flamant_correction(px, py, b) - corr(px, py, 1.0, *b)
        flamant_error = max(flamant_error, np.max(np.abs(difference)))
assert flamant_error < 1e-8

# ---------- all orientations: forces and strain energy at surface ----------
mu_test, nu_test = 1.7, 0.31
K_test = mu_test/(2*np.pi*(1 - nu_test))
for theta in np.linspace(0, np.pi, 13):
    b = (np.cos(theta), np.sin(theta))
    f_img = K_test*peach_koehler(image(1.0, 0.0, 1.0, *b), b)
    f_cor = K_test*peach_koehler(corr(1.0, 0.0, 1.0, *b), b)
    assert abs(f_cor[0]) < 1e-12
    assert abs(f_img[1] + f_cor[1]) < 1e-12
    surface_stress = K_test*sum(
        np.asarray(f(0.0, surface_y, 1.0, *b)[1])
        for f in (own, image, corr))
    surface_force = ((1 - nu_test)/(4*mu_test)
                     * np.sum(weight*surface_stress**2))
    assert np.isclose(surface_force, -f_img[0], rtol=1e-8)
# For normal b, own field and image leave no surface stress sigma_yy.
pair_surface = (own(0.0, surface_y, 1.0, 1.0, 0.0)[1]
                + image(0.0, surface_y, 1.0, 1.0, 0.0)[1])
assert np.max(np.abs(pair_surface)) < 1e-12


# ---------- work of making the cut, then its depth derivative ----------
def cut_work(depth, b, fields, core=1e-5):
    def integrand(t):
        gap = np.exp(t)
        return -0.5*gap*sum(
            peach_koehler(f(depth - gap, 0.0, depth, *b), b)[0]
            for f in fields)
    return quad(integrand, np.log(core), np.log(depth),
                epsabs=1e-11, epsrel=1e-11, limit=200)[0]


for b in ((1.0, 0.0), (0.0, 1.0)):
    step = 0.01
    energies = [cut_work(1 + s, b, (own, image, corr))
                for s in (-step, step)]
    numerical_force = -(energies[1] - energies[0])/(2*step)
    direct_force = peach_koehler(image(1.0, 0.0, 1.0, *b), b)[0]
    assert np.isclose(numerical_force, direct_force, rtol=2e-4)
    for depth in (0.7, 1.0, 3.0):
        assert np.isclose(cut_work(depth, b, (corr,)), -0.25, atol=1e-7)


# ---------- logarithmic energy factor of an anisotropic solid ----------
def cubic_tensor(c11, c12, c44):
    eye = np.eye(3)
    tensor = (c12*np.einsum("ij,kl->ijkl", eye, eye)
              + c44*(np.einsum("ik,jl->ijkl", eye, eye)
                     + np.einsum("il,jk->ijkl", eye, eye)))
    for i in range(3):
        tensor[i, i, i, i] += c11 - c12 - 2*c44
    return tensor


normal = np.array([0.0, 0.0, 1.0])
lateral = np.array([1.0, -1.0, 0.0])/np.sqrt(2)
line = np.array([1.0, 1.0, 0.0])/np.sqrt(2)


def energy_matrix(tensor, n_angle=240):
    """Energy per length is b.A.b ln(R/r0); returns A."""
    def contract(a, c):
        return np.einsum("i,ijkl,l->jk", a, tensor, c)
    result = np.zeros((3, 3))
    for w in 2*np.pi*np.arange(n_angle)/n_angle:
        m = np.cos(w)*normal + np.sin(w)*lateral
        n = -np.sin(w)*normal + np.cos(w)*lateral
        result += contract(m, m) - contract(m, n) @ np.linalg.solve(
            contract(n, n), contract(n, m))
    return result/(4*np.pi*n_angle)


# ---------- example: rough constants of a SiGe layer on silicon ----------
ge_fraction = 0.25
c_si = np.array([166.0, 64.0, 80.0])       # GPa
c_ge = np.array([129.0, 48.0, 67.0])       # GPa
a_si, a_ge = 0.543, 0.566                  # nm
depth, thickness, core_width = 20.0, 100.0, 1.0   # nm
temperature = 873.0                        # K
c_film = (1 - ge_fraction)*c_si + ge_fraction*c_ge
a_film = (1 - ge_fraction)*a_si + ge_fraction*a_ge


def voigt_average(c):
    shear = (c[0] - c[1] + 3*c[2])/5
    lame = (c[0] + 4*c[1] - 2*c[2])/5
    return shear, lame/(2*(lame + shear))


mu, nu = voigt_average(c_film)
mu_si = voigt_average(c_si)[0]
ev_per_gpa = 1e9*1e-27/const.e              # eV/nm^3 per GPa
K = mu/(2*np.pi*(1 - nu))*ev_per_gpa        # eV/nm^3
b_length = a_film/np.sqrt(2)


def forces(b):
    return [K*peach_koehler(f(depth, 0.0, depth, *b), b)
            for f in (image, corr)]


b_normal, b_parallel = (b_length, 0.0), (0.0, b_length)
img_n, cor_n = forces(b_normal)
img_p, cor_p = forces(b_parallel)
force_formula = -K*b_length**2/(2*depth)
for f_img, f_cor in ((img_n, cor_n), (img_p, cor_p)):
    assert np.isclose((f_img + f_cor)[0], force_formula, rtol=1e-12)
    assert np.max(np.abs(f_cor)) < 1e-12
profile = [K/ev_per_gpa*corr(p*depth, 0.0, depth, *b_parallel)[1]
           for p in (0.5, 1.0, 2.0)]
residual_xx = K/ev_per_gpa*corr(depth, 0.0, depth, *b_parallel)[0]
correction_work = K*b_length**2*cut_work(1.0, (0.0, 1.0), (corr,))

# 60-degree dislocation: two edge components and one screw component
b60 = np.array([b_length/np.sqrt(2), b_length/2])
screw = b_length/2
assert np.isclose(b60 @ b60 + screw**2, b_length**2)
glide_direction = b60/np.linalg.norm(b60)
img60, cor60 = forces(b60)
glide_image = img60 @ glide_direction
glide_corr = cor60 @ glide_direction
glide_edge = glide_image + glide_corr
screw_force = -mu*ev_per_gpa*screw**2/(4*np.pi*depth)
glide_screw = screw_force*glide_direction[0]
assert np.isclose(glide_image/glide_edge, 1/3, rtol=1e-10)

# Anisotropy: isotropic limit and the known screw factor test the integral.
iso_c = (2*mu*(1 - nu)/(1 - 2*nu), 2*mu*nu/(1 - 2*nu), mu)
iso_A = energy_matrix(cubic_tensor(*iso_c))
for direction in (normal, lateral):
    assert np.isclose(direction @ iso_A @ direction,
                      mu/(4*np.pi*(1 - nu)), rtol=1e-8)
assert np.isclose(line @ iso_A @ line, mu/(4*np.pi), rtol=1e-8)
film_tensor = cubic_tensor(*c_film)
film_A = energy_matrix(film_tensor)
screw_modulus = np.sqrt(c_film[2]*(c_film[0] - c_film[1])/2)
assert np.isclose(line @ film_A @ line, screw_modulus/(4*np.pi), rtol=1e-8)
aniso_n = -ev_per_gpa*b_length**2*(normal @ film_A @ normal)/depth
aniso_p = -ev_per_gpa*b_length**2*(lateral @ film_A @ lateral)/depth

# Misfit stress of a fully strained (001) film
misfit = (a_film - a_si)/a_si
in_plane = (a_si - a_film)/a_film
strain = np.diag([in_plane, in_plane, -2*c_film[1]/c_film[0]*in_plane])
film_stress = np.einsum("ijkl,kl->ij", film_tensor, strain)
assert abs(film_stress[2, 2]) < 1e-10
lateral_stress = lateral @ film_stress @ lateral
misfit_force = abs(lateral_stress)*ev_per_gpa*b_length
balance_depth = abs(force_formula)*depth/misfit_force

# Modulus step: screw image strength, tested by continuity at the interface.
# The force ratio below keeps only the direct interface image. The interface
# also reflects the surface image, at the same first order in k_step, which
# here cancels about two thirds of that ratio.
k_step = (mu_si - mu)/(mu_si + mu)


def film_displacement(px, py):
    return np.arctan2(py, px + 1) + k_step*np.arctan2(py, px - 1)


def substrate_displacement(px, py):
    return (1 - k_step)*np.arctan2(py, px + 1)


h = 1e-5
for py in (0.4, 0.9, 2.5):
    slopes = [((u(h, py) - u(-h, py))/(2*h),
               (u(0, py + h) - u(0, py - h))/(2*h))
              for u in (film_displacement, substrate_displacement)]
    assert np.isclose(mu*slopes[0][0], mu_si*slopes[1][0], rtol=1e-7)
    assert np.isclose(slopes[0][1], slopes[1][1], rtol=1e-7)
interface_ratio = k_step*depth/(thickness - depth)

# Core split into two equal halves along the surface normal
halves = (depth - core_width/2, depth + core_width/2)


def split_force(field):
    return 0.25*K*sum(
        peach_koehler(field(target, 0.0, source, *b_parallel),
                      b_parallel)[0]
        for source in halves for target in halves)


split_corr = split_force(corr)/abs(force_formula)
split_net = (split_force(image) + split_force(corr))/force_formula - 1
assert np.isclose(split_corr, core_width**2/(8*depth**2), rtol=1e-6)
assert abs(split_net) < 1e-5

# Vacancy supersaturation equivalent to the image climb force alone,
# without the much larger misfit force
thermal_energy = const.k*temperature/const.e
atomic_volume = a_film**3/8
climb_energy = abs(force_formula)*atomic_volume/b_length
vacancy_ratio = np.exp(climb_energy/thermal_energy)


def show(label, value, unit="", digits=4):
    value = 0.0 if abs(value) < 1e-12 else value
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Ge fraction", ge_fraction)
for name, value in zip(("C11", "C12", "C44"), c_film):
    show("film " + name, value, "GPa")
show("film lattice parameter", a_film, "nm")
show("Burgers length b", b_length, "nm")
show("Voigt shear modulus", mu, "GPa")
show("Voigt Poisson ratio", nu)
show("K", K, "eV/nm^3")
show("dislocation depth d", depth, "nm")
show("film thickness", thickness, "nm")
show("largest Flamant difference (K=b=d=1)", flamant_error, "", 2)
show("normal b: image Fx", img_n[0], "eV/nm^2")
show("normal b: correction Fx", cor_n[0], "eV/nm^2")
show("parallel b: image Fx", img_p[0], "eV/nm^2")
show("parallel b: correction Fx", cor_p[0], "eV/nm^2")
show("total principal Fx", force_formula, "eV/nm^2")
show("total principal Fx, converted", force_formula/100, "eV/angstrom^2")
for place, value in zip(("d/2", "d", "2d"), profile):
    show("parallel b: correction syy at " + place, value, "GPa")
show("parallel b: correction sxx at d", residual_xx, "GPa")
show("correction cut work", correction_work, "eV/nm")
show("60 deg: image Fy", img60[1], "eV/nm^2")
show("60 deg: correction Fy", cor60[1], "eV/nm^2")
show("60 deg: edge glide, image only", glide_image, "eV/nm^2")
show("60 deg: edge glide, correction", glide_corr, "eV/nm^2")
show("60 deg: edge glide, total", glide_edge, "eV/nm^2")
show("60 deg: image/total edge glide", glide_image/glide_edge)
show("60 deg: screw part of glide", glide_screw, "eV/nm^2")
show("60 deg: glide force due to surface", glide_edge + glide_screw, "eV/nm^2")
show("anisotropic Fx, normal b", aniso_n, "eV/nm^2")
show("anisotropic Fx, parallel b", aniso_p, "eV/nm^2")
show("anisotropic change, normal b", 100*(aniso_n/force_formula - 1), "%")
show("anisotropic change, parallel b", 100*(aniso_p/force_formula - 1), "%")
show("lattice misfit", 100*misfit, "%")
show("film stress", lateral_stress, "GPa")
show("misfit force size, parallel b", misfit_force, "eV/nm^2")
show("misfit/image force", misfit_force/abs(force_formula))
show("depth where they balance", balance_depth, "nm")
show("direct interface image/surface force, screw", 100*interface_ratio, "%")
show("split core width", core_width, "nm")
show("split core: correction/image", 100*split_corr, "%")
show("split core: net force change", 100*split_net, "%", 2)
show("temperature", temperature, "K")
show("thermal energy", thermal_energy, "eV")
show("climb energy per atom, image force only", climb_energy, "eV")
show("vacancy ratio balancing image force only", vacancy_ratio)
print("all assertions hold")
```

Printed output:

```
Ge fraction: 0.25
film C11: 156.8 GPa
film C12: 60 GPa
film C44: 76.75 GPa
film lattice parameter: 0.5487 nm
Burgers length b: 0.388 nm
Voigt shear modulus: 65.4 GPa
Voigt Poisson ratio: 0.2133
K: 82.58 eV/nm^3
dislocation depth d: 20 nm
film thickness: 100 nm
largest Flamant difference (K=b=d=1): 0
normal b: image Fx: -0.3108 eV/nm^2
normal b: correction Fx: 0 eV/nm^2
parallel b: image Fx: -0.3108 eV/nm^2
parallel b: correction Fx: 0 eV/nm^2
total principal Fx: -0.3108 eV/nm^2
total principal Fx, converted: -0.003108 eV/angstrom^2
parallel b: correction syy at d/2: 0.07606 GPa
parallel b: correction syy at d: 0 GPa
parallel b: correction syy at 2d: -0.01901 GPa
parallel b: correction sxx at d: 0.2567 GPa
correction cut work: -3.108 eV/nm
60 deg: image Fy: 0.2198 eV/nm^2
60 deg: correction Fy: -0.2198 eV/nm^2
60 deg: edge glide, image only: -0.06345 eV/nm^2
60 deg: edge glide, correction: -0.1269 eV/nm^2
60 deg: edge glide, total: -0.1903 eV/nm^2
60 deg: image/total edge glide: 0.3333
60 deg: screw part of glide: -0.04992 eV/nm^2
60 deg: glide force due to surface: -0.2403 eV/nm^2
anisotropic Fx, normal b: -0.2973 eV/nm^2
anisotropic Fx, parallel b: -0.3231 eV/nm^2
anisotropic change, normal b: -4.339 %
anisotropic change, parallel b: 3.959 %
lattice misfit: 1.059 %
film stress: -1.79 GPa
misfit force size, parallel b: 4.335 eV/nm^2
misfit/image force: 13.95
depth where they balance: 1.434 nm
direct interface image/surface force, screw: 0.5605 %
split core width: 1 nm
split core: correction/image: 0.03125 %
split core: net force change: 2e-05 %
temperature: 873 K
thermal energy: 0.07523 eV
climb energy per atom, image force only: 0.01655 eV
vacancy ratio balancing image force only: 1.246
all assertions hold
```
